# Conductivity of diffusing carriers on a strand with blocked ends: verification in Python

```python
"""
Result under test: noninteracting carriers on a strand of length L with
blocked ends, driven by a uniform field E exp(+i omega t), have the mean
conductivity
    sigma = sigma_0 [1 - tanh(z)/z],   z = (L/2) sqrt(i omega / D),
with low-frequency absorption Re sigma = sigma_0 omega^2 L^4 / (120 D^2).
D: diffusion constant; sigma_0: conductivity of an unblocked strand.
Reduced units in the tests: L = 1, D = 1, kT = 1, charge = 1, so the reduced
frequency is w = omega L^2 / D and the reduced field is q E L / kT.
The independent side is a master equation for hops between discrete sites.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar


def sigma_formula(w):
    z = 0.5 * np.sqrt(1j * w)
    return 1 - np.tanh(z) / z


def current_profile(x, w):
    k = np.sqrt(1j * w)
    return 1 - np.cosh(k * x) / np.cosh(k / 2)


def rate_matrix(energies, x, field):
    """Nearest-neighbour hopping rates obeying detailed balance."""
    n = len(x)
    u = energies - field * x
    i = np.arange(n - 1)
    W = np.zeros((n, n))
    W[i + 1, i] = n**2 * np.exp(-(u[i + 1] - u[i]) / 2)
    W[i, i + 1] = n**2 * np.exp(-(u[i] - u[i + 1]) / 2)
    W[np.arange(n), np.arange(n)] = -W.sum(axis=0)
    return W


def hopping_response(n, frequencies, energies=None):
    """Conductivity / sigma_0 from the oscillating dipole, and populations."""
    energies = np.zeros(n) if energies is None else energies
    x = (np.arange(n) + 0.5) / n - 0.5
    p_eq = np.exp(-energies)
    p_eq /= p_eq.sum()
    W = rate_matrix(energies, x, 0.0)
    h = 0.1
    dW = (rate_matrix(energies, x, h) - rate_matrix(energies, x, -h)) / (2 * h)
    source = dW @ p_eq
    source -= p_eq * source.sum()  # removes rounding error in total charge
    sigma, populations = [], []
    for w in frequencies:
        dp = np.linalg.solve(1j * w * np.eye(n) - W, source)
        sigma.append(1j * w * (x @ dp))
        populations.append(dp)
    return np.array(sigma), populations


# --- conductivity: hopping chain extrapolated to vanishing site spacing ---
test_w = np.array([0.05, 0.5, 3.0, 20.0, 400.0])
coarse, _ = hopping_response(100, test_w)
fine, fine_pop = hopping_response(200, test_w)
limit = (4 * fine - coarse) / 3
hop_error = np.max(np.abs(limit - sigma_formula(test_w)))
assert hop_error < 1e-4
hop_coefficient = limit[0].real / test_w[0]**2
assert abs(hop_coefficient * 120 - 1) < 1e-3
assert abs(limit[0].imag / test_w[0] * 12 - 1) < 1e-3
assert abs(limit[4].real - (1 - np.sqrt(2 / test_w[4]))) < 1e-4

# --- current profile: bond currents from charge conservation ---
bond_x = np.arange(1, 200) / 200 - 0.5
bond_current = -1j * test_w[3] * np.cumsum(fine_pop[3])[:-1]
assert np.max(np.abs(bond_current - current_profile(bond_x, test_w[3]))) < 1e-3

# --- absorbed power equals the strand average of |J|^2 / (2 sigma_0) ---
for w in test_w[1:4]:
    joule = quad(lambda x: abs(current_profile(x, w))**2, -0.5, 0.5)[0]
    assert abs(joule / sigma_formula(w).real - 1) < 1e-7
parabola = quad(lambda x: ((0.25 - x * x) / 2)**2, -0.5, 0.5)[0]
assert abs(parabola / hop_coefficient - 1) < 1e-3

# --- next correction to the quadratic absorption law ---
w = 0.5
correction = (120 * sigma_formula(w).real / w**2 - 1) / w**2
assert abs(correction / (-31 / 3024) - 1) < 0.01

# --- relaxation modes ---
m = np.arange(1, 20001, 2)
tau = 1 / (np.pi * m)**2
for w in test_w[1:4]:
    modes = np.sum(8 * tau * 1j * w * tau / (1 + 1j * w * tau))
    # sum converts each weight 8/(pi m)^2 into 8 tau in reduced units
    assert abs(modes - sigma_formula(w)) < 1e-8
flat_x = (np.arange(200) + 0.5) / 200 - 0.5
decay = np.sort(-np.linalg.eigvalsh(rate_matrix(np.zeros(200), flat_x, 0)))
assert abs(decay[1] / np.pi**2 - 1) < 1e-3
slow_share = 8 * tau[0]**3 / np.sum(8 * tau**3)


# --- static displacement from the Boltzmann distribution ---
def mean_position(field):
    top = quad(lambda x: x * np.exp(field * x), -0.5, 0.5)[0]
    return top / quad(lambda x: np.exp(field * x), -0.5, 0.5)[0]


assert abs(mean_position(0.01) / 0.01 * 12 - 1) < 1e-5
bend = mean_position(0.5) / (0.5 / 12) - 1
assert abs(bend / (-0.5**2 / 60) - 1) < 0.02

# --- worked example: rough values for short conjugated segments ---
q, kB, eps0 = const.e, const.k, const.epsilon_0
L = 10e-9                # m
mobility = 1e-4          # m^2/Vs
T = 300.0                # K
strands = 1e23           # 1/m^3
occupancy = 0.01         # carriers per strand
field = 1e4              # V/m, amplitude
site = 0.5e-9            # m
eps_r = 2.5              # host
decay_length = 0.5e-9    # m, amplitude decay of a localized state
kT = kB * T
D = mobility * kT / q
density = strands * occupancy
sigma0 = density * q * mobility
freq = np.array([1e9, 1e10, 1e11])
wred = 2 * np.pi * freq * L**2 / D
sig = sigma_formula(wred)
tau1 = L**2 / (np.pi**2 * D)
peak = minimize_scalar(lambda y: -sigma_formula(y).real / y,
                       bounds=(3, 30), method="bounded",
                       options={"xatol": 1e-8}).x
assert 3.1 < peak < 29.9

print(f"largest hopping-chain deviation: {hop_error:.1e} (sigma/sigma_0)")
print(f"absorption coefficient, hopping chain: {hop_coefficient:.6f}")
print(f"absorption coefficient, 1/120: {1/120:.6f}")
print(f"slowest-mode share of coefficient: {100*slow_share:.2f} %")
print(f"strand length L: {L*1e9:.1f} nm")
print(f"mobility: {mobility*1e4:.2f} cm2/Vs")
print(f"temperature: {T:.0f} K")
print(f"thermal energy kT: {kT/q*1e3:.2f} meV")
print(f"strand density: {strands*1e-6:.1e} 1/cm3")
print(f"carriers per strand: {occupancy:.2f}")
print(f"field amplitude: {field/100:.0f} V/cm")
print(f"diffusion constant D: {D*1e4:.5f} cm2/s")
print(f"sigma_0: {sigma0/100:.4e} S/cm")
print(f"slowest relaxation time: {tau1*1e12:.3f} ps")
print(f"loss peak (Re sigma/omega): {peak*D/L**2/(2*np.pi)*1e-9:.2f} GHz")
print(f"omega*tau_1 at loss peak: {peak/np.pi**2:.4f}")
for f, w, s in zip(freq, wred, sig):
    law = w**2 / 120
    slope = np.log(sigma_formula(w * 1.001).real
                   / sigma_formula(w / 1.001).real) / (2 * np.log(1.001))
    print(f"{f*1e-9:.0f} GHz: omega L^2/D = {w:.4f}")
    print(f"  Re, Im sigma/sigma_0: {s.real:.6f}, {s.imag:.6f}")
    print(f"  Re sigma: {s.real*sigma0/100:.4e} S/cm")
    print(f"  omega^2 law / full Re sigma: {law/s.real:.4f}")
    print(f"  local power of omega: {slope:.3f}")
power = 0.5 * sig[1].real * sigma0 * field**2
print(f"absorbed power at 10 GHz: {power*1e-6:.4e} W/cm3")

# --- sizes of neglected effects ---
n_sites = int(round(L / site))
discrete, _ = hopping_response(n_sites, wred)
print(f"site spacing: {site*1e9:.2f} nm, sites: {n_sites}")
for j in (1, 2):
    print(f"discrete/continuum Re sigma, {freq[j]*1e-9:.0f} GHz: "
          f"{discrete[j].real/sig[j].real:.4f}")
hop_rate = D / site**2
print(f"hop rate: {hop_rate:.3e} 1/s")
print(f"hbar * hop rate: {const.hbar*hop_rate/q*1e3:.2f} meV")

rng = np.random.default_rng(7)
low = np.array([5e-4, 1e-3])
for spread in (0.025, 0.050):    # eV, standard deviation of site energies
    runs = np.array([hopping_response(
        n_sites, np.concatenate([low, wred[:2]]),
        rng.normal(0, spread * q / kT, n_sites))[0].real for _ in range(400)])
    mean = runs.mean(axis=0)
    error = runs.std(axis=0, ddof=1) / np.sqrt(len(runs))
    # every finite chain must recover the quadratic law at low frequency
    assert abs(np.log2(mean[1] / mean[0]) - 2) < 0.02
    for j in (0, 1):
        flat = discrete[j].real
        print(f"disorder {spread*1e3:.0f} meV, {freq[j]*1e-9:.0f} GHz: "
              f"Re sigma ratio {mean[2+j]/flat:.3f} +- {error[2+j]/flat:.3f}")

pair_energy = q / (4 * np.pi * eps0 * eps_r * L / 3)
chi = density * q**2 * L**2 / (12 * kT * eps0)
drive = q * field * L / kT
inertia = 2 * np.pi * freq[2] * mobility * const.m_e / q
gap = strands**(-1 / 3) - L
leak = hop_rate * np.exp(-2 * gap / decay_length)
print(f"host permittivity: {eps_r:.1f} (relative)")
print(f"pair repulsion at distance L/3: {pair_energy*1e3:.1f} meV")
print(f"carriers sharing a strand: {100*(1-np.exp(-occupancy)):.2f} %")
print(f"carrier susceptibility / host permittivity: {chi/eps_r:.2e}")
print(f"q E L / kT: {drive:.2e}")
print(f"relative nonlinear correction: {-drive**2/60:.1e}")
print(f"omega * scattering time, free mass, 100 GHz: {inertia:.1e}")
print(f"end-to-end gap, evenly spaced strands: {gap*1e9:.2f} nm")
print(f"tunnelling decay length: {decay_length*1e9:.2f} nm")
print(f"tunnelling rate across this gap: {leak:.1e} 1/s")
assert leak < 1e-3 * 2 * np.pi * freq[0]
print("tests ok")
```

Running it gives:

```
largest hopping-chain deviation: 3.1e-07 (sigma/sigma_0)
absorption coefficient, hopping chain: 0.008333
absorption coefficient, 1/120: 0.008333
slowest-mode share of coefficient: 99.86 %
strand length L: 10.0 nm
mobility: 1.00 cm2/Vs
temperature: 300 K
thermal energy kT: 25.85 meV
strand density: 1.0e+17 1/cm3
carriers per strand: 0.01
field amplitude: 100 V/cm
diffusion constant D: 0.02585 cm2/s
sigma_0: 1.6022e-04 S/cm
slowest relaxation time: 3.919 ps
loss peak (Re sigma/omega): 40.72 GHz
omega*tau_1 at loss peak: 1.0028
1 GHz: omega L^2/D = 0.2430
  Re, Im sigma/sigma_0: 0.000492, 0.020242
  Re sigma: 7.8820e-08 S/cm
  omega^2 law / full Re sigma: 1.0006
  local power of omega: 1.999
10 GHz: omega L^2/D = 2.4304
  Re, Im sigma/sigma_0: 0.046415, 0.191123
  Re sigma: 7.4365e-06 S/cm
  omega^2 law / full Re sigma: 1.0606
  local power of omega: 1.886
100 GHz: omega L^2/D = 24.3044
  Re, Im sigma/sigma_0: 0.702466, 0.310111
  Re sigma: 1.1255e-04 S/cm
  omega^2 law / full Re sigma: 7.0075
  local power of omega: 0.298
absorbed power at 10 GHz: 3.7183e-02 W/cm3
site spacing: 0.50 nm, sites: 20
discrete/continuum Re sigma, 10 GHz: 0.9998
discrete/continuum Re sigma, 100 GHz: 0.9965
hop rate: 1.034e+13 1/s
hbar * hop rate: 6.81 meV
disorder 25 meV, 1 GHz: Re sigma ratio 1.803 +- 0.049
disorder 25 meV, 10 GHz: Re sigma ratio 1.474 +- 0.027
disorder 50 meV, 1 GHz: Re sigma ratio 6.627 +- 0.315
disorder 50 meV, 10 GHz: Re sigma ratio 1.095 +- 0.029
host permittivity: 2.5 (relative)
pair repulsion at distance L/3: 172.8 meV
carriers sharing a strand: 1.00 %
carrier susceptibility / host permittivity: 2.33e-03
q E L / kT: 3.87e-03
relative nonlinear correction: -2.5e-07
omega * scattering time, free mass, 100 GHz: 3.6e-04
end-to-end gap, evenly spaced strands: 11.54 nm
tunnelling decay length: 0.50 nm
tunnelling rate across this gap: 9.1e-08 1/s
tests ok
```
